# Scale Length of a Double-Gate Film with Unequal Insulators: verification in Python

```python
"""
Scale length of a double-gate film with two different insulators.

Layers across the stack: front insulator (t1, e1), film (ts, es), back
insulator (t2, e2); equipotential gates bound the stack. Disturbances of the
potential vary along the channel as exp(+-k x). Result under test:
   tan(k ts) (1 - T1 T2) + T1 + T2 = 0,   T_i = (es/e_i) tan(k t_i),
equivalently k ts + theta_1 + theta_2 = n pi with tan(theta_i) = T_i on the
continuous branch. The scale length is pi/k for n = 1. With equal insulators
the lowest root obeys tan(k ts/2) tan(k ti) = ei/es (even mode).
Lengths are in nm, potentials in V, permittivities relative to vacuum.
y = 0 is the front face of the film; x runs from source to drain.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve


def phase(x, r):
    """Continuous branch of arctan(r tan x)."""
    s, c = np.sin(x), np.cos(x)
    return x + np.arctan((r - 1) * s * c / (c * c + r * s * s))


def total_phase(k, stack):
    t1, e1, ts, es, t2, e2 = stack
    return k * ts + phase(k * t1, es / e1) + phase(k * t2, es / e2)


def root(n, stack):
    height = stack[0] + stack[2] + stack[4]
    return brentq(lambda k: total_phase(k, stack) - n * np.pi,
                  0.0, (n + 1) * np.pi / height, xtol=1e-14, rtol=1e-14)


def finite_elements(stack, count, per_layer=200):
    """Lowest k and modes of -(eps f')' = k^2 eps f with f = 0 at the gates."""
    widths = np.repeat(np.array(stack[0::2]) / per_layer, per_layer)
    eps = np.repeat(np.array(stack[1::2], float), per_layer)
    stiff, mass = eps / widths, eps * widths / 6
    K = (np.diag(stiff[:-1] + stiff[1:]) - np.diag(stiff[1:-1], 1)
         - np.diag(stiff[1:-1], -1))
    M = (np.diag(2 * (mass[:-1] + mass[1:])) + np.diag(mass[1:-1], 1)
         + np.diag(mass[1:-1], -1))
    values, vectors = eigh(K, M, subset_by_index=[0, count - 1])
    return np.sqrt(values), vectors


def mode(y, n, k, stack):
    """Mode n, of unit amplitude inside the film."""
    t1, e1, ts, es, t2, e2 = stack
    r1, r2 = es / e1, es / e2
    rho1 = np.hypot(np.cos(k * t1), r1 * np.sin(k * t1))
    rho2 = np.hypot(np.cos(k * t2), r2 * np.sin(k * t2))
    front = r1 / rho1 * np.sin(k * (y + t1))
    film = np.sin(k * y + phase(k * t1, r1))
    back = (-1) ** (n + 1) * r2 / rho2 * np.sin(k * (ts + t2 - y))
    return np.where(y < 0, front, np.where(y <= ts, film, back))


def norm_formula(k, stack):
    t1, e1, ts, es, t2, e2 = stack
    slope = ts
    for t, e in ((t1, e1), (t2, e2)):
        r = es / e
        slope += r * t / (np.cos(k * t) ** 2 + (r * np.sin(k * t)) ** 2)
    return es * slope / 2


def amplitude(n, k, stack):
    """Coefficient for end data 1 in the film, linear in the insulators."""
    t1, e1, ts, es, t2, e2 = stack
    ends = mode(np.array([0.0, ts]), n, k, stack)
    return ((e1 * ends[0] / t1 + e2 * ends[1] / t2)
            / (k * k * norm_formula(k, stack)))


def weighted_integral(function, stack):
    """Gauss quadrature of eps(y) * function(y), layer by layer."""
    t1, e1, ts, es, t2, e2 = stack
    nodes, weights = np.polynomial.legendre.leggauss(60)
    total = 0.0
    for a, b, e in ((-t1, 0, e1), (0, ts, es), (ts, ts + t2, e2)):
        y = (a + b) / 2 + (b - a) / 2 * nodes
        total += e * (b - a) / 2 * np.sum(weights * function(y))
    return total


# ---- symbolic algebra: matching determinant and symmetric factorization ----
E1, E2, ES, EI = sp.symbols("E1 E2 ES EI", positive=True)
s1, c1, s2, c2, S, C, s, c, sh, ch = sp.symbols("s1 c1 s2 c2 S C s c sh ch")
matching = sp.Matrix([[s1, 0, -1, 0],
                      [E1 * c1, 0, 0, -ES],
                      [0, -s2, C, S],
                      [0, E2 * c2, -ES * S, ES * C]])
F = S * (E1*E2*c1*c2 - ES**2*s1*s2) + ES * C * (E2*s1*c2 + E1*c1*s2)
assert sp.expand(matching.det() - F) == 0
F_equal = F.subs({E1: EI, E2: EI, s1: s, s2: s, c1: c, c2: c,
                  S: 2 * sh * ch, C: ch**2 - sh**2})
factors = 2 * (EI*c*ch - ES*s*sh) * (EI*c*sh + ES*s*ch)
assert sp.expand(F_equal - factors) == 0

# ---- roots and their count against finite elements on varied stacks ----
t1, e1, ts, es, t2, e2 = 1.5, 3.9, 6.0, 12.0, 8.0, 20.0
device = (t1, e1, ts, es, t2, e2)
rng = np.random.default_rng(4)
stacks = [device, (2.0, 7.0, 5.0, 7.0, 3.0, 7.0)]
for _ in range(6):
    t, e = rng.uniform(0.5, 9.0, 3), rng.uniform(2.0, 40.0, 3)
    stacks.append((t[0], e[0], t[1], e[1], t[2], e[2]))
worst = 0.0
for stack in stacks:
    k_fem, _ = finite_elements(stack, 5)
    k_root = np.array([root(n, stack) for n in range(1, 6)])
    worst = max(worst, np.max(np.abs(k_fem / k_root - 1)))
assert worst < 5e-4      # linear elements: relative error about (k h)^2/24
k_uniform, _ = finite_elements(stacks[1], 1)
assert abs(np.pi / k_uniform[0] / 10.0 - 1) < 1e-4

# ---- equal insulators: even condition and alternating parity ----
symmetric = (t1, e1, ts, es, t1, e1)
k_sym, vectors = finite_elements(symmetric, 4)
k_even = brentq(lambda k: np.tan(k*ts/2) * np.tan(k*t1) - e1/es,
                1e-6, min(np.pi/ts, np.pi/(2*t1)) * (1 - 1e-9))
assert abs(k_even / k_sym[0] - 1) < 1e-4


def even_factor(k):
    return e1*np.cos(k*t1)*np.cos(k*ts/2) - es*np.sin(k*t1)*np.sin(k*ts/2)


def odd_factor(k):
    return e1*np.cos(k*t1)*np.sin(k*ts/2) + es*np.sin(k*t1)*np.cos(k*ts/2)


for i in range(4):
    v = vectors[:, i]
    parity = v @ v[::-1] / (v @ v)
    assert abs(parity - (-1) ** i) < 1e-5
    own, other = ((even_factor, odd_factor) if i % 2 == 0
                  else (odd_factor, even_factor))
    low, high = k_sym[i] * (1 - 5e-4), k_sym[i] * (1 + 5e-4)
    assert own(low) * own(high) < 0 < other(low) * other(high)

# ---- thin-insulator expansion against the full condition ----
thin = (0.02 * t1, e1, ts, es, 0.02 * t2, e2)
lam_sum_thin = ts + es/e1*thin[0] + es/e2*thin[4]
cubic = sum((es/e) * (1 - (es/e)**2) * t**3
            for t, e in ((thin[0], e1), (thin[4], e2)))
shift = np.pi**2 / (3 * lam_sum_thin**2) * cubic
assert abs((np.pi / root(1, thin) - lam_sum_thin) / shift - 1) < 0.03

# ---- orthogonality, norm and amplitudes by quadrature ----
ks = [root(n, device) for n in range(1, 41)]


def end_data(y):
    return np.interp(y, [-t1, 0, ts, ts + t2], [0, 1, 1, 0])


for n in range(1, 5):
    k = ks[n - 1]
    norm = weighted_integral(lambda y: mode(y, n, k, device)**2, device)
    assert abs(norm / norm_formula(k, device) - 1) < 1e-9
    overlap = weighted_integral(
        lambda y: mode(y, n, k, device) * end_data(y), device)
    assert abs(overlap / norm - amplitude(n, k, device)) < 1e-9
    cross = weighted_integral(lambda y: mode(y, n, k, device)
                              * mode(y, n + 1, ks[n], device), device)
    assert abs(cross) < 1e-8 * norm

k1 = ks[0]
lam = np.pi / k1
a1 = amplitude(1, k1, device)
norm1 = norm_formula(k1, device)
a1_gate_face = es * weighted_integral(
    lambda y: mode(y, 1, k1, device) * ((y >= 0) & (y <= ts)), device
    ) / (es * norm1)
a1_contact_face = weighted_integral(
    lambda y: mode(y, 1, k1, device), device) / norm1
theta1, theta2 = phase(k1*t1, es/e1), phase(k1*t2, es/e2)
y_leak = (np.pi/2 - theta1) / k1
assert 0 < y_leak < ts

# ---- two-dimensional finite-volume solution of the whole stack ----
L, h, us = 35.0, 0.25, 0.40
nx = round(L / h) - 1
ny = round((t1 + ts + t2) / h) - 1
centres = -t1 + h * (np.arange(ny + 1) + 0.5)
in_film = (centres > 0) & (centres < ts)
cell = np.where(centres < 0, e1, np.where(in_film, es, e2))
y = -t1 + h * np.arange(1, ny + 1)
eps_node = (cell[:-1] + cell[1:]) / 2
film_part = (in_film[:-1].astype(float) + in_film[1:]) / 2
Ky = diags([-cell[1:-1], cell[:-1] + cell[1:], -cell[1:-1]], [-1, 0, 1])
Tx = diags([-np.ones(nx-1), 2*np.ones(nx), -np.ones(nx-1)], [-1, 0, 1])
A = (kron(Ky, identity(nx)) + kron(diags(eps_node), Tx)).tocsc()


def right_side(ud):
    b = np.zeros((ny, nx))
    b[:, 0] += eps_node * end_data(y) * us
    b[:, -1] += eps_node * end_data(y) * ud
    return b.ravel()


def barrier_top(U):
    film_rows = (y > -1e-9) & (y < ts + 1e-9)
    return U[film_rows].max(axis=0).min()


def leading_minimum(ud):
    return (a1 * np.sqrt(2*us*ud*np.cosh(k1*L) - us**2 - ud**2)
            / np.sinh(k1*L))


vd_low, vd_high = 0.05, 0.50
U_low = spsolve(A, right_side(us + vd_low)).reshape(ny, nx)
U_high = spsolve(A, right_side(us + vd_high)).reshape(ny, nx)
middle = nx // 2
series = sum(amplitude(n, k, device) * mode(y, n, k, device)
             * (2*us + vd_high) / (2*np.cosh(k*L/2))
             for n, k in enumerate(ks, 1))
series_error = np.max(np.abs(series - U_high[:, middle])) / series.max()
assert series_error < 3e-3
u_low, u_high = leading_minimum(us + vd_low), leading_minimum(us + vd_high)
assert abs(u_high / barrier_top(U_high) - 1) < 0.02
dibl = 1e3 * (u_high - u_low) / (vd_high - vd_low)
dibl_2d = 1e3 * (barrier_top(U_high) - barrier_top(U_low)) / (vd_high-vd_low)
assert abs(dibl / dibl_2d - 1) < 0.03

# ---- mobile electrons: nonlinear solution, source and drain in equilibrium --
m_dos, m_along, m_across, m_oxide = 1.1, 0.2, 0.9, 0.5
barrier_oxide, breakdown = 3.1, 10.0
q, kB, hbar, me = const.e, const.k, const.hbar, const.m_e


def with_electrons(T):
    """Boltzmann electrons; Fermi level at the band edge of the source."""
    vt = kB * T / q
    Nc = 2 * (m_dos * me * kB * T / (2 * np.pi * hbar**2))**1.5
    strength = q * Nc / const.epsilon_0 * 1e-18          # V/nm^2
    volume = np.repeat(film_part * h * h * strength, nx)
    b = right_side(us)
    u = spsolve(A, b)
    linear = u.reshape(ny, nx).copy()
    for _ in range(60):
        charge = volume * np.exp((u - us) / vt)
        step = spsolve((A + diags(charge / vt)).tocsc(), A @ u - b + charge)
        u = u - step
        if np.max(np.abs(step)) < 1e-10:
            break
    assert np.max(np.abs(step)) < 1e-10
    return linear, u.reshape(ny, nx)


U_linear, U_300 = with_electrons(300.0)
_, U_400 = with_electrons(400.0)
projection = (eps_node * mode(y, 1, k1, device)) @ U_300
offset = 16
ratio = ((projection[middle+offset] + projection[middle-offset])
         / (2 * projection[middle]))
k_centre = np.arccosh(ratio) / (offset * h)
assert abs(k_centre / k1 - 1) < 5e-3

# ---- sizes of the other neglected effects ----
vt = kB * 300.0 / q
hw = hbar * k1 * 1e9 * np.sqrt(q * u_high / (m_along * me)) / q
quantum = hw / vt
assert quantum < 2 * np.pi
tunnel_gain = (quantum / 2) / np.sin(quantum / 2)
confinement = (hbar*np.pi/(ts*1e-9))**2 / (2*m_across*me) / q
drop = us + vd_high
field_front = drop / t1 * 10.0                           # V/nm to MV/cm
kappa = np.sqrt(2 * m_oxide * me * q) / hbar * 1e-9      # 1/(nm sqrt(eV))
exponent = (4/3 * kappa * t1 / drop
            * (barrier_oxide**1.5 - (barrier_oxide - drop)**1.5))
gate_transmission = np.exp(-exponent)
thermal_fraction = np.exp(-(us - u_high) / vt)
degeneracy = float(mp.re(-mp.polylog(1.5, -1)))

print(f"film: thickness {ts:.1f} nm, relative permittivity {es:.1f}")
print(f"front SiO2: {t1:.1f} nm, relative permittivity {e1:.1f}")
print(f"back insulator: {t2:.1f} nm, relative permittivity {e2:.1f}")
print(f"channel length: {L:.1f} nm")
print(f"largest relative root error vs finite elements: {worst:.1e}")
print(f"k1: {k1:.5f} 1/nm")
print(f"phases k1*ts, theta1, theta2: {k1*ts:.4f}, {theta1:.4f}, "
      f"{theta2:.4f} rad")
print(f"T1, T2 at k1: {es/e1*np.tan(k1*t1):.4f}, {es/e2*np.tan(k1*t2):.4f}")
print(f"scale length pi/k1: {lam:.3f} nm")
print(f"decay length 1/k1: {1/k1:.3f} nm")
print(f"second root k2: {ks[1]:.5f} 1/nm")
print(f"thin-insulator sum lambda0: {ts + es/e1*t1 + es/e2*t2:.3f} nm")
print(f"physical stack height: {t1+ts+t2:.1f} nm")
print("back insulator at fixed t2/e2 (permittivity, nm, scale length nm):")
for e in (3.9, 10.0, 20.0, 40.0):
    t = t2 * e / e2
    print(f"  {e:.1f}, {t:.2f}, {np.pi/root(1, (t1, e1, ts, es, t, e)):.3f}")
print(f"symmetric SiO2 device, even-mode k: {k_even:.5f} 1/nm")
print(f"symmetric SiO2 device, scale length: {np.pi/k_even:.3f} nm")
print(f"symmetric SiO2 device, first odd k: {root(2, symmetric):.5f} 1/nm")
print(f"leakiest depth below front film face: {y_leak:.3f} nm")
print(f"leading amplitude c1, linear insulator faces: {a1:.4f}")
print(f"c1, insulator faces at gate potential: {a1_gate_face:.4f}")
print(f"c1, insulator faces at contact potential: {a1_contact_face:.4f}")
print(f"source potential above long-channel film: {us:.2f} V")
print(f"drain biases compared: {vd_low:.2f} and {vd_high:.2f} V")
print(f"2D vs 40-mode series, largest relative error: {series_error:.1e}")
print(f"minimum u at low, high drain bias: {1e3*u_low:.2f}, "
      f"{1e3*u_high:.2f} mV")
print(f"same at high drain bias, 2D: {1e3*barrier_top(U_high):.2f} mV")
print(f"drain-induced lowering, leading mode: {dibl:.2f} mV/V")
print(f"drain-induced lowering, 2D: {dibl_2d:.2f} mV/V")
print(f"zero drain bias, minimum u without electrons: "
      f"{1e3*barrier_top(U_linear):.2f} mV")
print(f"  with electrons at 300 K: {1e3*barrier_top(U_300):.2f} mV")
print(f"  with electrons at 400 K: {1e3*barrier_top(U_400):.2f} mV")
print(f"  central decay constant with electrons, 300 K: "
      f"{k_centre:.5f} 1/nm")
print(f"rough masses (density, along, across, SiO2): {m_dos}, {m_along}, "
      f"{m_across}, {m_oxide} m_e")
print(f"Fermi/Boltzmann density ratio at source edge: {degeneracy:.3f}")
print(f"thermal energy at 300 K: {1e3*vt:.2f} meV")
print(f"barrier-top quantum hbar*omega: {1e3*hw:.2f} meV")
print(f"source-drain tunnelling gain at 300 K: {tunnel_gain:.4f}")
print(f"confinement energy of film: {1e3*confinement:.2f} meV")
print(f"SiO2 field at drain end: {field_front:.2f} MV/cm")
print(f"rough SiO2 breakdown field: {breakdown:.0f} MV/cm")
print(f"rough SiO2 tunnel barrier: {barrier_oxide:.1f} eV")
print(f"WKB gate transmission at drain end: {gate_transmission:.1e}")
print(f"thermal factor over channel barrier: {thermal_fraction:.1e}")
print("done: every assertion held")
```

Output:

```
film: thickness 6.0 nm, relative permittivity 12.0
front SiO2: 1.5 nm, relative permittivity 3.9
back insulator: 8.0 nm, relative permittivity 20.0
channel length: 35.0 nm
largest relative root error vs finite elements: 5.7e-05
k1: 0.18006 1/nm
phases k1*ts, theta1, theta2: 1.0803, 0.7056, 1.3557 rad
T1, T2 at k1: 0.8518, 4.5770
scale length pi/k1: 17.448 nm
decay length 1/k1: 5.554 nm
second root k2: 0.36540 1/nm
thin-insulator sum lambda0: 15.415 nm
physical stack height: 15.5 nm
back insulator at fixed t2/e2 (permittivity, nm, scale length nm):
  3.9, 1.56, 13.283
  10.0, 4.00, 14.058
  20.0, 8.00, 17.448
  40.0, 16.00, 29.238
symmetric SiO2 device, even-mode k: 0.23852 1/nm
symmetric SiO2 device, scale length: 13.171 nm
symmetric SiO2 device, first odd k: 0.60620 1/nm
leakiest depth below front film face: 4.805 nm
leading amplitude c1, linear insulator faces: 0.9725
c1, insulator faces at gate potential: 0.4961
c1, insulator faces at contact potential: 1.2378
source potential above long-channel film: 0.40 V
drain biases compared: 0.05 and 0.50 V
2D vs 40-mode series, largest relative error: 7.1e-04
minimum u at low, high drain bias: 35.26, 49.83 mV
same at high drain bias, 2D: 50.01 mV
drain-induced lowering, leading mode: 32.39 mV/V
drain-induced lowering, 2D: 32.51 mV/V
zero drain bias, minimum u without electrons: 33.35 mV
  with electrons at 300 K: 33.10 mV
  with electrons at 400 K: 32.63 mV
  central decay constant with electrons, 300 K: 0.18003 1/nm
rough masses (density, along, across, SiO2): 1.1, 0.2, 0.9, 0.5 m_e
Fermi/Boltzmann density ratio at source edge: 0.765
thermal energy at 300 K: 25.85 meV
barrier-top quantum hbar*omega: 24.81 meV
source-drain tunnelling gain at 300 K: 1.0394
confinement energy of film: 11.61 meV
SiO2 field at drain end: 6.00 MV/cm
rough SiO2 breakdown field: 10 MV/cm
rough SiO2 tunnel barrier: 3.1 eV
WKB gate transmission at drain end: 2.1e-08
thermal factor over channel barrier: 1.3e-06
done: every assertion held
```
